# One Lanczos chain for Sternheimer solutions at all imaginary frequencies: verification in Python

```python
"""
Result under test: one real Lanczos chain for (A, b) solves the Sternheimer
equations (A + i w) x = b at every imaginary frequency i w, and at a fixed
chain length m the residual and the error both decrease as w grows:
    |r_m(w)| / |b| = prod_k beta_k / sqrt(theta_k^2 + w^2).
A = Q (H - e_i) Q, b = Q v phi_i, Q projects on the empty orbitals,
theta_k are the eigenvalues of the m x m Lanczos matrix (Ritz values) and
beta_k its off-diagonal elements, the last one coupling to vector m+1.
The system is a closed-shell grid model in one dimension, in atomic units.
Orbitals are unit vectors on the grid; chi0 maps site potentials to site charges.
"""
import numpy as np


def lanczos(hamiltonian, projector, start, steps):
    """Lanczos chains for all columns of start, with reorthogonalization."""
    norm = np.linalg.norm(start, axis=0)
    basis, alpha, beta = [start / norm], [], []
    for _ in range(steps):
        new = projector @ (hamiltonian @ basis[-1])
        alpha.append(np.sum(basis[-1] * new, axis=0))
        stack = np.array(basis)
        for _ in range(2):
            overlap = np.einsum('jnk,nk->jk', stack, new)
            new = new - np.einsum('jnk,jk->nk', stack, overlap)
        new = projector @ new
        beta.append(np.linalg.norm(new, axis=0))
        basis.append(new / beta[-1])
    return np.array(basis), np.array(alpha), np.array(beta), norm


def tridiagonal(alpha, beta, m):
    return (np.diag(alpha[:m]) + np.diag(beta[:m - 1], 1)
            + np.diag(beta[:m - 1], -1))


def krylov_basis(matrix, start, m):
    """Orthonormal basis of the Krylov space, built directly (Arnoldi)."""
    columns = [start.astype(complex) / np.linalg.norm(start)]
    for _ in range(m - 1):
        new = matrix @ columns[-1]
        known = np.array(columns).T
        for _ in range(2):
            new = new - known @ (known.conj().T @ new)
        columns.append(new / np.linalg.norm(new))
    return np.array(columns).T


def smallest_cosine(first, second):
    return np.linalg.svd(first.conj().T @ second, compute_uv=False).min()


# ---------------------------------------------------------------- model
n_sites, spacing, n_occ = 151, 0.4, 2
x = spacing * (np.arange(n_sites) - n_sites // 2)
kinetic = (np.eye(n_sites) - 0.5 * np.eye(n_sites, k=1)
           - 0.5 * np.eye(n_sites, k=-1)) / spacing**2
H = kinetic + np.diag(-3.0 / np.cosh(x)**2)
energy, orbital = np.linalg.eigh(H)
occupied, empty = orbital[:, :n_occ], orbital[:, n_occ:]
P = occupied @ occupied.T
Q = np.eye(n_sites) - P
identity = np.eye(n_sites)
v = 1.0 / np.sqrt((x - 1.0)**2 + 1.0)
W = 1.0 / np.sqrt((x[:, None] - x[None, :])**2 + 1.0)

n_freq, scale = 16, 2.5
t, gauss_weight = np.polynomial.legendre.leggauss(n_freq)
grid = scale * (1 + t) / (1 - t)
grid_weight = gauss_weight * 2 * scale / (1 - t)**2
table = np.array([0.0, 0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 50.0])
freqs = np.sort(np.concatenate([table, grid]))
table_at = np.searchsorted(freqs, table)
grid_at = np.searchsorted(freqs, grid)


def chi0_states(w):
    """Sum over occupied-empty pairs."""
    chi = np.zeros((n_sites, n_sites))
    for i in range(n_occ):
        gap = energy[n_occ:] - energy[i]
        pair = occupied[:, [i]] * empty
        chi -= 4 * (pair * (gap / (gap**2 + w**2))) @ pair.T
    return chi


# ------------------------------------- one chain per orbital, all frequencies
max_steps, tol, m_show = 60, 1e-8, 12
steps_needed, chains, rates = [], [], []
all_rel, all_err = [], []
density_change = np.zeros((len(freqs), n_sites))
response_short = np.zeros(len(freqs))
for i in range(n_occ):
    b = Q @ (v * occupied[:, i])
    A = Q @ (H - energy[i] * identity) @ Q
    low, high = energy[n_occ] - energy[i], energy[-1] - energy[i]
    basis, alpha, beta, norm = lanczos(H, Q, b[:, None], max_steps)
    basis, alpha, beta, norm = basis[:, :, 0], alpha[:, 0], beta[:, 0], norm[0]
    alpha = alpha - energy[i]
    chains.append((alpha, beta, norm))
    rel = np.zeros((max_steps, len(freqs)))
    err = np.zeros_like(rel)
    s = (high + low + 2j * freqs) / (high - low)
    g = s + np.sqrt(s - 1) * np.sqrt(s + 1)
    rates.append(np.abs(g))
    assert np.all(np.diff(np.abs(g)) > 0)
    for f, w in enumerate(freqs):
        exact = np.linalg.solve(A + P + 1j * w * identity, b)
        pivot, monitor = None, 1.0
        for m in range(1, max_steps + 1):
            T = tridiagonal(alpha, beta, m)
            first = np.zeros(m)
            first[0] = norm
            xm = basis[:m].T @ np.linalg.solve(T + 1j * w * np.eye(m), first)
            residual = b - A @ xm - 1j * w * xm
            rel[m - 1, f] = np.linalg.norm(residual) / norm
            err[m - 1, f] = np.linalg.norm(exact - xm)
            # product over Ritz values, and the scalar pivot recurrence
            theta = np.linalg.eigvalsh(T)
            product = np.prod(beta[:m] / np.sqrt(theta**2 + w**2))
            pivot = alpha[m - 1] + 1j * w - (
                0 if m == 1 else beta[m - 2]**2 / pivot)
            monitor *= beta[m - 1] / abs(pivot)
            assert np.isclose(product, rel[m - 1, f], rtol=1e-6, atol=1e-12)
            assert np.isclose(monitor, rel[m - 1, f], rtol=1e-6, atol=1e-12)
            # error bounds; 1e-12 allows for rounding
            lower = np.sqrt(low**2 + w**2)
            chebyshev = abs(g[f]**m + g[f]**(-m)) / 2
            assert err[m - 1, f] <= 2 * norm / (lower * chebyshev) + 1e-12
            relative_bound = rel[m - 1, f] * np.sqrt(high**2 + w**2) / lower
            assert (err[m - 1, f] / np.linalg.norm(exact)
                    <= relative_bound * (1 + 1e-9) + 1e-12)
            form_error = abs(b @ (exact - xm))
            assert form_error <= (norm * rel[m - 1, f])**2 / lower + 1e-12
            if m == m_show:
                response_short[f] -= 4 * b @ xm.real
        density_change[f] -= 4 * occupied[:, i] * xm.real
    # high frequencies first: strict decrease in w wherever above rounding
    for values in (rel, err):
        above = values[:, :-1] > 1e-9
        assert np.all(np.diff(values, axis=1)[above] < 0)
    assert np.all((rel <= tol).any(axis=0))
    needed = np.argmax(rel <= tol, axis=0) + 1
    assert np.all(np.diff(needed) <= 0)
    steps_needed.append(needed)
    all_rel.append(rel)
    all_err.append(err)

# ------------------ shift invariance against separately built complex spaces
homo = n_occ - 1
b = Q @ (v * occupied[:, homo])
A = Q @ (H - energy[homo] * identity) @ Q
shifted = A + 2j * identity
V0, V2 = krylov_basis(A, b, m_show), krylov_basis(shifted, b, m_show)
cosine_plain = smallest_cosine(V0, V2)
assert abs(cosine_plain - 1) < 1e-8
x_direct = V2 @ np.linalg.solve(V2.conj().T @ shifted @ V2, V2.conj().T @ b)
alpha, beta, norm = chains[homo]
chain_basis = lanczos(H, Q, b[:, None], m_show)[0][:m_show, :, 0]
unit = np.eye(m_show)
x_chain = chain_basis.T @ np.linalg.solve(
    tridiagonal(alpha, beta, m_show) + 2j * unit, norm * unit[0])
assert np.linalg.norm(x_direct - x_chain) < 1e-9

# with this kinetic preconditioner the space depends on the frequency;
# M = (A + sigma)^-1 would keep it the same at every frequency
M = Q @ np.linalg.inv(identity + kinetic) @ Q
cosine_pre = smallest_cosine(krylov_basis(M @ A, M @ b, 6),
                             krylov_basis(M @ shifted, M @ b, 6))
assert cosine_pre < 0.99

# ------------------------------------------------ density response
def density(strength):
    vectors = np.linalg.eigh(H + strength * np.diag(v))[1][:, :n_occ]
    return 2 * np.sum(vectors**2, axis=1)


delta = 1e-4
static_difference = (density(delta) - density(-delta)) / (2 * delta)
assert np.max(np.abs(static_difference - density_change[0])) < 1e-6
response_exact = np.zeros(len(freqs))
for f, w in enumerate(freqs):
    reference = chi0_states(w) @ v
    response_exact[f] = v @ reference
    assert np.max(np.abs(reference - density_change[f])) < 1e-8

# ------------- RPA energy: one chain per grid point serves all orbitals too
lengths = (10, 20, 40)
basis, alpha_all, beta_all, norm_all = lanczos(H, Q, Q.copy(), max(lengths))
factor = np.linalg.cholesky(W)


def integrand(chi):
    values = np.linalg.eigvalsh(factor.T @ (0.5 * (chi + chi.T)) @ factor)
    assert values.max() < 1
    return np.sum(np.log1p(-values) + values)


exact_integrand = np.array([integrand(chi0_states(w)) for w in grid])
energy_states = grid_weight @ exact_integrand / (2 * np.pi)
energy_chain, integrand_error = [], []
for m in lengths:
    T_all = np.array([tridiagonal(alpha_all[:, k], beta_all[:, k], m)
                      for k in range(n_sites)])
    theta, S = np.linalg.eigh(T_all)
    values = []
    for w in grid:
        chi = np.zeros((n_sites, n_sites))
        for i in range(n_occ):
            gap = theta - energy[i]
            weights = S[:, 0, :] * gap / (gap**2 + w**2)
            y = np.einsum('kjl,kl->kj', S, weights) * norm_all[:, None]
            column = np.einsum('jnk,kj->nk', basis[:m], y)
            chi -= 4 * np.outer(occupied[:, i], occupied[:, i]) * column
        values.append(integrand(chi))
    values = np.array(values)
    energy_chain.append(grid_weight @ values / (2 * np.pi))
    integrand_error.append(np.abs(values / exact_integrand - 1))

# independent road to the energy: RPA excitation energies
gaps = np.concatenate([energy[n_occ:] - energy[i] for i in range(n_occ)])
pairs = np.hstack([occupied[:, [i]] * empty for i in range(n_occ)])
K = pairs.T @ W @ pairs
root = np.sqrt(gaps)
squares = np.linalg.eigvalsh(root[:, None] * (np.diag(gaps) + 4 * K) * root)
energy_plasmon = 0.5 * (np.sum(np.sqrt(squares)) - np.sum(gaps)
                        - 2 * np.trace(K))
assert abs(energy_states - energy_plasmon) < 1e-6
energy_errors = np.abs(np.array(energy_chain) - energy_states)
assert energy_errors[0] > energy_errors[1] > energy_errors[2]
assert energy_errors[2] < 1e-5
nodes = [0, 8, 11]
assert np.all(np.diff(integrand_error[0][nodes]) < 0)

# ---------------------------------------------------------------- output
print(f"grid points {n_sites}, spacing {spacing} bohr")
print("occupied energies (Ha):", np.round(energy[:n_occ], 5))
print(f"lowest empty, highest empty (Ha): {energy[n_occ]:.5f} {energy[-1]:.5f}")
print(f"upper orbital: Delta {energy[n_occ]-energy[homo]:.5f} Ha, "
      f"Lambda {energy[-1]-energy[homo]:.5f} Ha")
print(f"norm of b, upper orbital (Ha): {norm:.6f}")
print("three-step chain, upper orbital:")
print(" alpha (Ha):", np.round(alpha[:3], 5))
print(" beta (Ha):", np.round(beta[:3], 5))
print(" Ritz values (Ha):",
      np.round(np.linalg.eigvalsh(tridiagonal(alpha, beta, 3)), 5))
for w in (0.0, 2.0):
    f = table_at[list(table).index(w)]
    print(f" relative residual at w={w} Ha: {all_rel[homo][2, f]:.6f}")
print(f"steps to relative residual {tol:.0e}; residual, error at m={m_show}")
print("w (Ha) | steps lower, upper | upper: rho, rel. residual, error norm")
for w, f in zip(table, table_at):
    print(f"{w:5.1f} | {steps_needed[0][f]:3d} {steps_needed[1][f]:3d} | "
          f"{rates[homo][f]:.3f} {all_rel[homo][m_show-1, f]:.2e} "
          f"{all_err[homo][m_show-1, f]:.2e}")
print(f"frequency grid: {n_freq} points, scale {scale} Ha, "
      f"from {grid[0]:.4f} to {grid[-1]:.1f} Ha")
for i, name in enumerate(("lower", "upper")):
    on_grid = steps_needed[i][grid_at]
    print(f"{name} orbital steps on grid:", *on_grid)
    print(f" H products: shared {on_grid.max()}, separate {on_grid.sum()}")
print(f"smallest cosine between Krylov spaces at w=0 and 2 Ha:")
print(f" plain (m={m_show}) {cosine_plain:.10f}, "
      f"preconditioned (m=6) {cosine_pre:.4f}")
print(f"response <v|chi0|v> (Ha): exact, error at m={m_show}")
for w in (0.0, 1.0, 10.0):
    f = table_at[list(table).index(w)]
    print(f" w={w:4.1f} Ha: {response_exact[f]:.8f} "
          f"{abs(response_short[f]-response_exact[f]):.1e}")
print(f"RPA energy from excitation energies: {energy_plasmon:.8f} Ha")
print(f"RPA energy, sum over states on grid: {energy_states:.8f} Ha")
for m, value, error in zip(lengths, energy_chain, energy_errors):
    print(f"RPA energy, chains of {m} steps: {value:.8f} Ha, error {error:.1e}")
print("relative error of energy integrand, chains of 10 steps:")
for k in nodes:
    print(f" w={grid[k]:.4f} Ha: {integrand_error[0][k]:.1e}")
print("every check passed")
```

It prints:

```
grid points 151, spacing 0.4 bohr
occupied energies (Ha): [-2.01584 -0.53191]
lowest empty, highest empty (Ha): -0.00091 12.49412
upper orbital: Delta 0.53100 Ha, Lambda 13.02603 Ha
norm of b, upper orbital (Ha): 0.208001
three-step chain, upper orbital:
 alpha (Ha): [1.20202 3.40661 5.30674]
 beta (Ha): [0.84998 1.98523 2.62666]
 Ritz values (Ha): [0.78826 2.53068 6.59643]
 relative residual at w=0.0 Ha: 0.336828
 relative residual at w=2.0 Ha: 0.092732
steps to relative residual 1e-08; residual, error at m=12
w (Ha) | steps lower, upper | upper: rho, rel. residual, error norm
  0.0 |  23  46 | 1.506 9.07e-03 1.14e-03
  0.1 |  23  46 | 1.509 8.83e-03 1.10e-03
  0.5 |  23  42 | 1.564 5.22e-03 5.39e-04
  1.0 |  23  36 | 1.676 1.90e-03 1.48e-04
  2.0 |  21  28 | 1.920 2.67e-04 1.39e-05
  5.0 |  16  18 | 2.663 2.78e-06 7.90e-08
 10.0 |  12  13 | 3.980 1.37e-08 2.36e-10
 50.0 |   6   6 | 16.212 4.92e-16 2.08e-18
frequency grid: 16 points, scale 2.5 Ha, from 0.0133 to 469.2 Ha
lower orbital steps on grid: 23 23 23 23 23 23 22 21 19 17 15 12 9 7 5 4
 H products: shared 23, separate 269
upper orbital steps on grid: 46 46 45 44 41 37 32 28 23 19 16 12 10 7 5 4
 H products: shared 46, separate 415
smallest cosine between Krylov spaces at w=0 and 2 Ha:
 plain (m=12) 1.0000000000, preconditioned (m=6) 0.1842
response <v|chi0|v> (Ha): exact, error at m=12
 w= 0.0 Ha: -0.20070442 5.3e-06
 w= 1.0 Ha: -0.08238710 1.4e-07
 w=10.0 Ha: -0.00248475 2.3e-17
RPA energy from excitation energies: -0.02540611 Ha
RPA energy, sum over states on grid: -0.02540611 Ha
RPA energy, chains of 10 steps: -0.02540128 Ha, error 4.8e-06
RPA energy, chains of 20 steps: -0.02540610 Ha, error 2.0e-09
RPA energy, chains of 40 steps: -0.02540611 Ha, error 2.3e-14
relative error of energy integrand, chains of 10 steps:
 w=0.0133 Ha: 4.9e-03
 w=3.0249 Ha: 2.3e-05
 w=10.5848 Ha: 1.2e-07
every check passed
```
